# Why the majority element usually diffuses faster in ordered L1₂ compounds: a program that tests the result

```python
"""
Result under test: in an ordered L1_2 crystal A3B with equal barriers for A and B,
the majority element A diffuses faster, and in the dilute, strongly ordered limit
    D_B / D_A = p,   p = fraction of B atoms that sit on the A sublattice.
alpha: face-centre sites (home of A);  beta: corner sites (home of B).
V: energy of one B-B nearest-neighbour bond (all other bonds zero), in eV.
w: rate of an energy-neutral atom-vacancy exchange;  a: cubic lattice constant.
Jump rate: w*exp(-dE/(2kT)).  Simulated diffusivities are in units of a^2*w.
"""
import math
import random
from bisect import bisect_right
import numpy as np
from scipy.constants import physical_constants
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

K_B = physical_constants["Boltzmann constant in eV/K"][0]
V = 0.12              # eV
T_USE = 500.0         # K
A_LAT = 3.75          # angstrom
E_FORM, E_MIG = 1.0, 0.9   # eV, vacancy formation and migration
ATTEMPT = 1.0e13      # 1/s
BASIS = np.array([(0, 0, 0), (0, 1, 1), (1, 0, 1), (1, 1, 0)])
STEPS = np.array([(x, y, z) for x in (-1, 0, 1) for y in (-1, 0, 1)
                  for z in (-1, 0, 1) if x * x + y * y + z * z == 2])


def build_lattice(size):
    """Sites in units of a/2; the first size**3 sites are beta."""
    cells = 2 * np.array(list(np.ndindex(size, size, size)))
    pos = np.concatenate([cells + b for b in BASIS])
    index = -np.ones((2 * size,) * 3, dtype=int)
    index[tuple(pos.T)] = np.arange(len(pos))
    target = (pos[:, None, :] + STEPS[None, :, :]) % (2 * size)
    neigh = index[target[..., 0], target[..., 1], target[..., 2]]
    return pos, index, neigh


SIZE = 4
M = SIZE**3                       # number of beta sites
POS, INDEX, NEIGH_ARRAY = build_lattice(SIZE)
NEIGH = NEIGH_ARRAY.tolist()
N_SITES = 4 * M


def network_pieces(first, last):
    """Connected pieces of the neighbour graph restricted to a site range."""
    rows, cols = [], []
    for s in range(first, last):
        for q in NEIGH[s]:
            if first <= q < last:
                rows.append(s - first)
                cols.append(q - first)
    n = last - first
    graph = coo_matrix((np.ones(len(rows)), (rows, cols)), shape=(n, n))
    return connected_components(graph, directed=False)[0]


def count_bb_bonds(is_b):
    is_b = np.asarray(is_b)
    return int((is_b[:, None] * is_b[NEIGH_ARRAY]).sum()) // 2


def tracer_diffusivity(w_tracer):
    """Exact D of one tracer on alpha with one vacancy (host rate 1).
    Returns D and its value without correlations, in a^2*w."""
    home = [b * M for b in range(4)]
    states = [(b, u) for b in (1, 2, 3) for u in range(M, N_SITES)
              if u != home[b]]
    number = {state: i for i, state in enumerate(states)}
    n = len(states)
    generator = np.zeros((n, n))
    drift = np.zeros((n, 3))
    square = 0.0
    for i, (b, u) in enumerate(states):
        for k, s in enumerate(NEIGH[u]):
            if s < M:
                continue
            if s == home[b]:
                new_b = u // M
                shifted = (POS[s] - (POS[u] - BASIS[new_b])) % (2 * SIZE)
                j = number[(new_b, int(INDEX[tuple(shifted)]))]
                rate = w_tracer
                drift[i] -= rate * STEPS[k]
                square += rate * 2.0 / n
            else:
                j = number[(b, s)]
                rate = 1.0
            generator[i, j] += rate
            generator[i, i] -= rate
    response = np.linalg.solve(-generator + np.ones((n, n)) / n, drift)
    bare = square / 6.0
    back = (drift * response).sum() / n / 3.0
    return (bare - back) / 4.0, bare / 4.0


def simulate(extra_b, temp, n_steps, block, alpha_net=True, seed=1):
    """Kinetic Monte Carlo with one vacancy. Returns D_A, D_B and the
    time-averaged fraction of B atoms on alpha."""
    rng = random.Random(seed)
    draw = rng.random
    is_b = [1] * M + [0] * (3 * M)
    for s in rng.sample(range(M + 1, N_SITES), extra_b):
        is_b[s] = 1
    vac = M
    b_atoms = np.array(is_b, dtype=bool)
    a_atoms = ~b_atoms
    a_atoms[vac] = False
    atom = list(range(N_SITES))
    n_b = [sum(is_b[q] for q in NEIGH[s]) for s in range(N_SITES)]
    factor = [math.exp(-V * (i - 13) / (2 * K_B * temp)) for i in range(27)]
    gates = [[1.0 if alpha_net or s < M or q < M else 0.0 for q in NEIGH[s]]
             for s in range(N_SITES)]
    wrong = extra_b
    n_blocks = n_steps // block
    burn = max(1, n_blocks // 10)
    sum_a = sum_b = time = wrong_time = 0.0
    for i_block in range(n_blocks):
        ids, kinds = [], []
        t_block = w_block = 0.0
        for _ in range(block):
            around = NEIGH[vac]
            base = n_b[vac] + 12
            total = 0.0
            cumulative = []
            for s, gate in zip(around, gates[vac]):
                if is_b[s]:
                    total += gate * factor[base - n_b[s]]
                else:
                    total += gate
                cumulative.append(total)
            t_block += 1.0 / total
            w_block += wrong / total
            k = bisect_right(cumulative, draw() * total)
            s = around[k]
            ids.append(atom[s])
            kinds.append(k)
            atom[vac] = atom[s]
            if is_b[s]:
                is_b[s] = 0
                is_b[vac] = 1
                for q in NEIGH[s]:
                    n_b[q] -= 1
                for q in around:
                    n_b[q] += 1
                wrong += (vac >= M) - (s >= M)
            vac = s
        if i_block < burn:
            continue
        moves = -STEPS[kinds]
        r2 = sum(np.bincount(ids, weights=moves[:, c], minlength=N_SITES)**2
                 for c in range(3))
        sum_a += r2[a_atoms].sum()
        sum_b += r2[b_atoms].sum()
        time += t_block
        wrong_time += w_block
    d_a = sum_a / (24.0 * a_atoms.sum() * time)
    d_b = sum_b / (24.0 * b_atoms.sum() * time)
    return d_a, d_b, wrong_time / time / b_atoms.sum()


def equilibrium_antisites(temp, sweeps, seed):
    """Heat-bath sampling of a large crystal near stoichiometry; returns the
    geometric mean of the two antisite numbers per beta site."""
    size = 16
    m = size**3
    neigh = build_lattice(size)[2]
    groups = [np.ascontiguousarray(neigh[g * m:(g + 1) * m].T)
              for g in range(4)]
    kt = K_B * temp
    mu = 2 * V - 0.5 * kt * math.log(3)
    prob_b = 1.0 / (1.0 + np.exp((V * np.arange(13) - mu) / kt))
    occ = np.zeros(4 * m, dtype=int)
    occ[:m] = 1
    rng = np.random.default_rng(seed)
    a_wrong = b_wrong = 0
    burn = 50
    for sweep in range(sweeps + burn):
        for g in range(4):
            count = occ[groups[g]].sum(axis=0)
            occ[g * m:(g + 1) * m] = rng.random(m) < prob_b[count]
        if sweep >= burn:
            a_wrong += m - int(occ[:m].sum())
            b_wrong += int(occ[m:].sum())
    return math.sqrt(a_wrong * b_wrong) / (m * sweeps)


def mass_action(temp):
    return math.sqrt(3) * math.exp(-2 * V / (K_B * temp))


# Geometry of the two sublattices
alpha_alpha = (NEIGH_ARRAY[M:] >= M).sum(axis=1)
beta_beta = (NEIGH_ARRAY[:M] < M).sum(axis=1)
assert set(alpha_alpha) == {8} and set(beta_beta) == {0}
pieces_alpha = network_pieces(M, N_SITES)
pieces_beta = network_pieces(0, M)
assert pieces_alpha == 1 and pieces_beta == M

# Energy of antisite pairs from explicit bond counting
ordered = np.array([1] * M + [0] * (3 * M))
near = ordered.copy()
near[0], near[NEIGH[0][0]] = 0, 1
far_site = next(s for s in range(M, N_SITES) if s not in NEIGH[0])
far = ordered.copy()
far[0], far[far_site] = 0, 1
bonds = [count_bb_bonds(c) for c in (ordered, near, far)]
assert bonds == [0, 3, 4]

# Exact tracer motion on the alpha network
d_exact, d_bare = tracer_diffusivity(1.0)
f_corr = d_exact / d_bare
gain_10 = tracer_diffusivity(10.0)[0] / d_exact
gain_cap = tracer_diffusivity(1.0e4)[0] / d_exact
gain_cap_check = tracer_diffusivity(1.0e5)[0] / d_exact
assert 1.0 < gain_10 < gain_cap
assert abs(gain_cap_check / gain_cap - 1) < 0.01   # the gain saturates

# Low temperature: the limiting law, with a few structural antisites
T_LOW = 250.0
low_a, low_b, low_p = simulate(2, T_LOW, 700000, 4000, seed=11)
assert abs(low_a / d_exact - 1) < 0.05     # finite blocks and sampling noise
assert abs(low_b / low_a / low_p - 1) < 0.20   # about 4 standard errors

# Temperature of use, same composition
use_a, use_b, use_p = simulate(2, T_USE, 400000, 4000, seed=12)
assert use_b < 0.2 * use_a
assert 0.6 < use_b / use_a / use_p < 2.0

# Stoichiometric crystal
sto_a, sto_b, sto_p = simulate(0, T_USE, 300000, 20000, seed=13)
assert sto_b < 0.1 * sto_a

# Causes: close the alpha-alpha bonds, or destroy the order by heat
cut_a, cut_b, cut_p = simulate(2, T_USE, 200000, 20000, False, seed=14)
assert cut_a < 0.1 * use_a
T_HOT = 1000.0
hot_a, hot_b, hot_p = simulate(2, T_HOT, 150000, 5000, seed=15)
assert hot_b / hot_a > 3 * use_b / use_a

# Thermal antisites: mass action against equilibrium sampling
T_MASS = 300.0
p_cold = equilibrium_antisites(T_MASS, 2000, 21)
assert abs(p_cold / mass_action(T_MASS) - 1) < 0.20  # adjacent pairs add little
p_warm = equilibrium_antisites(T_USE, 300, 22)

# Worked example in laboratory units
kt_use = K_B * T_USE
vac_fraction = math.exp(-E_FORM / kt_use)
jump_rate = ATTEMPT * math.exp(-E_MIG / kt_use)
ratio = use_b / use_a
D_A = f_corr * (2 / 3) * A_LAT**2 * jump_rate * vac_fraction  # angstrom^2/s
D_B = ratio * D_A
YEAR = 365.25 * 24 * 3600
len_a, len_b = (math.sqrt(2 * d * YEAR) for d in (D_A, D_B))

print("INPUTS (rough regime of Cu3Au)")
print(f"lattice constant: {A_LAT:.2f} angstrom")
print(f"B-B bond energy V: {V:.2f} eV")
print(f"vacancy formation, migration: {E_FORM:.1f}, {E_MIG:.1f} eV")
print(f"attempt frequency: {ATTEMPT:.1e} 1/s")
print(f"temperature of use: {T_USE:.0f} K, kT = {kt_use:.4f} eV")
print("GEOMETRY AND ENERGY")
print(f"alpha neighbours of an alpha site: {alpha_alpha[0]}")
print(f"beta neighbours of a beta site: {beta_beta[0]}")
print(f"connected pieces, alpha network: {pieces_alpha}")
print(f"connected pieces, beta network: {pieces_beta} ({M} sites)")
print(f"antisite pair, adjacent: {bonds[1] * V:.2f} eV")
print(f"antisite pair, separated: {bonds[2] * V:.2f} eV")
print("MOTION ON ALPHA (cell of", N_SITES, "sites)")
print(f"correlation factor f, Markov chain: {f_corr:.3f}")
print(f"simulated D_A / Markov-chain D_A, {T_LOW:.0f} K: {low_a / d_exact:.3f}")
print("LIMITING LAW, B-rich cell")
print(f"B content of atoms: {100 * (M + 2) / (N_SITES - 1):.2f} percent")
print(f"p at {T_LOW:.0f} K: {low_p:.4f}")
print(f"D_B/D_A at {T_LOW:.0f} K: {low_b / low_a:.4f}")
print(f"(D_B/D_A)/p at {T_LOW:.0f} K: {low_b / low_a / low_p:.2f}")
print(f"p at {T_USE:.0f} K: {use_p:.4f}")
print(f"D_B/D_A at {T_USE:.0f} K: {ratio:.4f}")
print(f"(D_B/D_A)/p at {T_USE:.0f} K: {ratio / use_p:.2f}")
print("STOICHIOMETRIC CRYSTAL")
print(f"small cell, {T_USE:.0f} K: D_B/D_A = {sto_b / sto_a:.5f}")
print(f"small cell, {T_USE:.0f} K: p = {sto_p:.5f}")
print(f"p at {T_MASS:.0f} K, mass action: {mass_action(T_MASS):.3e}")
print(f"p at {T_MASS:.0f} K, large-cell sampling: {p_cold:.3e}")
print(f"p at {T_USE:.0f} K, mass action: {mass_action(T_USE):.4f}")
print(f"p at {T_USE:.0f} K, large-cell sampling: {p_warm:.4f}")
print("CAUSES, B-rich cell")
print(f"D_A with alpha-alpha bonds closed / open (one short run, not reliable): {cut_a / use_a:.2e}")
print(f"D_B/D_A with alpha-alpha bonds closed (one short run, not reliable): {cut_b / cut_a:.3f}")
print(f"D_B/D_A at {T_HOT:.0f} K: {hot_b / hot_a:.3f}")
print(f"p at {T_HOT:.0f} K (random: 0.75): {hot_p:.3f}")
print("EXAMPLE RESULTS, B-rich crystal")
print(f"vacancy fraction on alpha: {vac_fraction:.2e}")
print(f"exchange rate w: {jump_rate:.2e} 1/s")
print(f"D_A: {D_A:.2e} angstrom^2/s = {D_A * 1e-16:.2e} cm^2/s")
print(f"D_B: {D_B:.2e} angstrom^2/s = {D_B * 1e-16:.2e} cm^2/s")
print(f"A length, one year: {len_a:.2f} angstrom = {len_a / 10:.3f} nm")
print(f"B length, one year: {len_b:.2f} angstrom = {len_b / 10:.3f} nm")
print("NEGLECTED EFFECTS")
print(f"gain in D of a lone B antisite if it exchanges 10 times faster: {gain_10:.2f}")
print(f"largest such gain for a lone B antisite (no bound for the alloy): {gain_cap:.2f}")
print(f"binding E_b with exp(E_b/kT) = D_A/D_B (too weak for parity): {kt_use * math.log(1 / ratio):.3f} eV")
print(f"direct beta-beta jump, assumed 0.5 eV extra barrier: "
      f"rate factor {math.exp(-0.5 / kt_use):.1e}")
print("all good")
```

Running it gives:

```
INPUTS (rough regime of Cu3Au)
lattice constant: 3.75 angstrom
B-B bond energy V: 0.12 eV
vacancy formation, migration: 1.0, 0.9 eV
attempt frequency: 1.0e+13 1/s
temperature of use: 500 K, kT = 0.0431 eV
GEOMETRY AND ENERGY
alpha neighbours of an alpha site: 8
beta neighbours of a beta site: 0
connected pieces, alpha network: 1
connected pieces, beta network: 64 (64 sites)
antisite pair, adjacent: 0.36 eV
antisite pair, separated: 0.48 eV
MOTION ON ALPHA (cell of 256 sites)
correlation factor f, Markov chain: 0.694
simulated D_A / Markov-chain D_A, 250 K: 1.001
LIMITING LAW, B-rich cell
B content of atoms: 25.88 percent
p at 250 K: 0.0303
D_B/D_A at 250 K: 0.0320
(D_B/D_A)/p at 250 K: 1.06
p at 500 K: 0.0373
D_B/D_A at 500 K: 0.0454
(D_B/D_A)/p at 500 K: 1.22
STOICHIOMETRIC CRYSTAL
small cell, 500 K: D_B/D_A = 0.00655
small cell, 500 K: p = 0.00688
p at 300 K, mass action: 1.610e-04
p at 300 K, large-cell sampling: 1.702e-04
p at 500 K, mass action: 0.0066
p at 500 K, large-cell sampling: 0.0115
CAUSES, B-rich cell
D_A with alpha-alpha bonds closed / open (one short run, not reliable): 1.05e-02
D_B/D_A with alpha-alpha bonds closed (one short run, not reliable): 0.211
D_B/D_A at 1000 K: 0.723
p at 1000 K (random: 0.75): 0.759
EXAMPLE RESULTS, B-rich crystal
vacancy fraction on alpha: 8.33e-11
exchange rate w: 8.48e+03 1/s
D_A: 4.60e-06 angstrom^2/s = 4.60e-22 cm^2/s
D_B: 2.09e-07 angstrom^2/s = 2.09e-23 cm^2/s
A length, one year: 17.03 angstrom = 1.703 nm
B length, one year: 3.63 angstrom = 0.363 nm
NEGLECTED EFFECTS
gain in D of a lone B antisite if it exchanges 10 times faster: 2.67
largest such gain for a lone B antisite (no bound for the alloy): 3.27
binding E_b with exp(E_b/kT) = D_A/D_B (too weak for parity): 0.133 eV
direct beta-beta jump, assumed 0.5 eV extra barrier: rate factor 9.1e-06
all good
```
